# Combining Mean Excitation Energies for SiO2 and the Stopping-Number Shift

## Problem

A fast proton loses energy in silicon dioxide mainly by exciting electrons and ejecting them from their bound states. The target enters through its mean excitation energy $I$. Take 173 eV for silicon, 95 eV for oxygen and a recommended value of 139 eV for SiO$_2$ as given.

1. Assume that the atoms of the compound stop the proton independently. What mean excitation energy do the elemental values give for SiO$_2$?
2. By how much does the stopping number change when this value is replaced by the recommended one?
3. What does the change do to the mean energy lost by a 10 MeV proton crossing 1000 nm of thermal oxide at normal incidence?

The stopping number per electron is $L=\ln(2mv^2/I)$, with $m$ the electron mass and $v$ the proton speed. Its change is defined as $\Delta L=L(\text{recommended})-L(\text{additive})$, at fixed $v$.

## A tempting solution

One formula unit has 14 electrons from silicon and $2\times 8=16$ from oxygen, 30 in all. Since the electrons do the stopping, average $I$ over them:

$$I=\frac{14\times173+16\times95}{30}\ \text{eV}=\frac{3942}{30}\ \text{eV}=131.4\ \text{eV}.$$

The change of the stopping number is then

$$\Delta L=\ln\frac{131.4}{139}=-0.056 .$$

The electron count is right and so is the sign. The result nevertheless contradicts the assumption of the first question.

## Where it fails

Independent stopping means that energy losses add. For a 10 MeV proton, $2mv^2=21441$ eV, as worked out below. The stopping numbers of the two kinds of electron are

$$L_{\rm Si}=\ln\frac{21441}{173}=4.820,\qquad L_{\rm O}=\ln\frac{21441}{95}=5.419 .$$

Adding over the formula unit gives $14\times4.820+16\times5.419=154.2$. The averaged energy gives $30\ln(21441/131.4)=152.8$. The two should agree, and they do not.

The fault is the quantity averaged. The loss is linear in $\ln I$, not in $I$, so adding losses means averaging logarithms. To see why the logarithm appears, and why electrons are the right weights, we need the stopping formula itself.

## The stopping formula

**Energy given to one electron.** Let the ion have charge $ze$ and pass a free electron, initially at rest, at distance $b$. Write $k=ze^2/(4\pi\varepsilon_0)$. The force along the path cancels between approach and departure. The sideways momentum transfer is

$$q=\int_{-\infty}^{\infty}\frac{k\,b\,dt}{(b^2+v^2t^2)^{3/2}}
=\frac{k}{bv}\int_{-\infty}^{\infty}\frac{du}{(1+u^2)^{3/2}}=\frac{2k}{bv},$$

where $u=vt/b$. The last integral is 2, because its antiderivative $u/\sqrt{1+u^2}$ runs from $-1$ to $1$. The recoil energy is

$$Q=\frac{q^2}{2m}=\frac{2k^2}{mv^2b^2}.$$

Collisions with recoil above $Q$ have impact parameters inside a disc of area $\pi b^2=2\pi k^2/(mv^2Q)$. Differentiating, and taking the positive size of the area element,

$$d\sigma=\frac{2\pi k^2}{mv^2}\,\frac{dQ}{Q^2}.$$

**Binding.** A bound electron can absorb only certain energies $E_n$, measured from its ground state. In the first Born approximation the amplitude is the Fourier transform of the Coulomb interaction, which supplies the free-electron factor above, times the amplitude for a momentum kick $q$ to carry the electron from state 0 to state $n$. The energy loss per electron, in units of $2\pi k^2/(mv^2)$, is therefore

$$\sum_n\int\frac{dQ}{Q}F_n(Q),\qquad
F_n(Q)=\frac{E_n}{Q}\left|\langle n|e^{iqx/\hbar}|0\rangle\right|^2 .$$

Two facts about $F_n$ are needed. First, for an electron in a potential that depends on position alone, the kick shifts the momentum $p_x$ to $p_x+q$, so

$$\sum_nE_n\left|\langle n|e^{iqx/\hbar}|0\rangle\right|^2
=\left\langle\frac{q\,p_x}{m}+\frac{q^2}{2m}\right\rangle=Q,$$

because $\langle p_x\rangle=0$ in the bound ground state. Hence $\sum_nF_n=1$ at every $Q$. Second, expanding the exponential for small $q$ gives $F_n\to f_n=2mE_n|\langle n|x|0\rangle|^2/\hbar^2$, the dipole oscillator strength. These also sum to 1.

**Limits of the integral.** A heavy ion that transfers momentum $q$ loses at most the energy $vq$. Exciting $E_n$ thus requires $q\ge E_n/v$, or

$$Q\ge\frac{E_n^2}{2mv^2}.$$

At large $Q$ the electron behaves as if free and $E_n\approx Q$. The same condition then reads $Q\ge Q^2/(2mv^2)$, so that $Q\le2mv^2$.

Choose a dividing value $Q_0$ small enough for $F_n\approx f_n$ below it, yet above all the important lower limits. Such a value exists when $v$ is large, since the lower limits fall as $1/v^2$. Below $Q_0$ use $f_n$; above it use $\sum_nF_n=1$:

$$\sum_nf_n\ln\frac{2mv^2Q_0}{E_n^2}+\ln\frac{2mv^2}{Q_0}
=2\left[\ln(2mv^2)-\sum_nf_n\ln E_n\right].$$

The terms in $Q_0$ cancel. Define $\ln I=\sum_nf_n\ln E_n$. The bracket is then $L=\ln(2mv^2/I)$, and the factor 2 joins the $2\pi$. With $n_e$ electrons per volume, the mean energy loss per path length is

$$S=\frac{4\pi k^2n_e}{mv^2}\,L,\qquad L=\ln\frac{2mv^2}{I}.$$

So $I$ is itself a logarithmic average over excitation energies. For an atom with $Z$ electrons, treated as independent, the average also runs over its electrons, and the atom contributes $Z\ln(2mv^2/I)$.

**A test of the logarithm.** For an electron bound harmonically with frequency $\omega$ in three dimensions, the Born sum can be evaluated without choosing a $Q_0$. With $x=Q/\hbar\omega$, level $n$ has $F_n=x^{n-1}e^{-x}/(n-1)!$. Writing $B=2mv^2/\hbar\omega$,

$$L=\frac12\sum_{n\ge1}\int_{n^2/B}^{\infty}\frac{dx}{x}\,\frac{x^{n-1}e^{-x}}{(n-1)!}.$$

As $x\to0$ only $F_1$ survives, so $I=\hbar\omega$ and the formula predicts $L\approx\ln B$. At $B=2000$ the numerical sum gives $B(L-\ln B)=-3.006$, a departure of only $-0.0015$ in $L$.

This departure has a meaning. The ground state has kinetic energy $\tfrac12m\langle v_e^2\rangle=\tfrac34\hbar\omega$, so $\langle v_e^2\rangle/v^2=3/B$. The sum thus agrees with a leading correction $-\langle v_e^2\rangle/v^2$ for the motion of the electron, called the shell correction. It will serve below as a size estimate for atoms.

## The correct solution

### 1. Additive mean excitation energy

Let a formula unit contain $n_i$ atoms of element $i$, each with $Z_i$ electrons. Adding the losses and requiring one common $I$ to give the same total,

$$\sum_in_iZ_i\ln\frac{2mv^2}{I_i}=\left(\sum_in_iZ_i\right)\ln\frac{2mv^2}{I}.$$

Write each logarithm as a difference. The term $\ln(2mv^2)$ has the coefficient $\sum_in_iZ_i$ on both sides and cancels. What remains is

$$\ln I=\frac{\sum_in_iZ_i\ln I_i}{\sum_in_iZ_i}.$$

Since the speed has cancelled, one value of $I$ serves at all speeds for which the formula holds. The weights are electron numbers because each atom's loss carries the factor $Z_i$. Inserting the data, with energies in eV inside the logarithms,

$$\ln I=\frac{14\times5.1533+16\times4.5539}{30}=4.8336,$$

$$I_{\rm add}=e^{4.8336}\ \text{eV}=125.66\ \text{eV}\approx126\ \text{eV}.$$

A mixture of harmonically bound electrons provides a test of this rule. Fourteen have $\hbar\omega=173$ eV and sixteen have 95 eV. Their Born sums, at a formal nonrelativistic value $2mv^2=10^6$ eV, correspond to $I=125.71$ eV. The arithmetic average of 131.4 eV is excluded. The remaining 0.05 eV is the shell correction: it lowers the mean $L$ by $3\times131.4/10^6=0.0004$, which raises the inferred $I$ by the same fraction.

The excess of the arithmetic average can be estimated in advance. Write $\ln I_i=\ln I_{\rm add}+\delta_i$, where the electron-weighted mean of $\delta_i$ vanishes. To second order,

$$\ln\frac{I_{\rm arith}}{I_{\rm add}}=\ln\langle e^{\delta}\rangle\approx\ln\!\left(1+\tfrac12\langle\delta^2\rangle\right)\approx\tfrac12\langle\delta^2\rangle .$$

For two elements with weights $w$ and $1-w$, $\langle\delta^2\rangle=w(1-w)[\ln(I_1/I_2)]^2$. Here this gives

$$\tfrac12\times\tfrac{14}{30}\times\tfrac{16}{30}\times(0.5994)^2=0.045,$$

which accounts for the ratio $131.4/125.66=1.046$. If the elemental values were equal, both averages would coincide. The error grows with the square of their logarithmic separation, so the arithmetic rule can look harmless for similar elements.

### 2. Shift of the stopping number

At fixed speed, $\ln(2mv^2)$ cancels again:

$$\Delta L=\ln\frac{2mv^2}{I_{\rm rec}}-\ln\frac{2mv^2}{I_{\rm add}}=\ln\frac{I_{\rm add}}{I_{\rm rec}}=-\ln1.1061=-0.101 .$$

Per formula unit the shift is $30\times(-0.1009)=-3.03$. The two figures describe the same change, so a quoted shift must say which stopping number it refers to.

The sign follows from the lower limit $Q\ge E_n^2/(2mv^2)$. Larger excitation energies exclude more of the gentle, distant collisions, and the loss falls.

The tempting solution found $-0.056$, little more than half the correct shift. An error of under 5% in $I$ does this because the shift measures the small separation between two energies. For the same reason, rounding $I_{\rm add}$ to 126 eV first gives $-0.098$. The inputs set a similar limit: 1 eV more in the recommended value changes $L$ by $-0.007$. A sensible statement is $\Delta L\approx-0.10$.

### 3. Energy loss in the oxide

The proton rest energy is 938.3 MeV, so at 10 MeV

$$\gamma=1+\frac{10}{938.3}=1.01066,\qquad \frac{v^2}{c^2}=1-\frac1{\gamma^2}=0.02098 .$$

With $mc^2=511.0$ keV this gives $2mv^2=2mc^2(v^2/c^2)=21441$ eV. The oxide density is taken as 2.2 g/cm$^3$, a rough value. With the molar mass 60.08 g/mol and 30 electrons per formula unit, $n_e=661.6$ nm$^{-3}$. Since $k=1.440$ eV nm for a proton, and $mv^2$ is half of 21441 eV,

$$\frac{4\pi k^2n_e}{mv^2}=\frac{4\pi(1.440)^2(661.6)}{10720}\ \frac{\text{eV}}{\text{nm}}=1.608\ \frac{\text{eV}}{\text{nm}}.$$

The two stopping numbers and stopping powers are

$$L_{\rm add}=\ln\frac{21441}{125.66}=5.140,\qquad S_{\rm add}=1.608\times5.140=8.26\ \text{eV/nm},$$

$$L_{\rm rec}=\ln\frac{21441}{139}=5.039,\qquad S_{\rm rec}=1.608\times5.039=8.10\ \text{eV/nm}.$$

Over 1000 nm the mean loss falls from 8.26 keV to 8.10 keV, a change of $-0.16$ keV. Single protons scatter widely about this mean. Summing $Q^2d\sigma$ up to $Q=2mv^2$ gives a standard deviation of $\sqrt{4\pi k^2n_et}\approx4.2$ keV for film thickness $t$. Rare hard collisions cause most of this spread, and most protons lose less than the mean. The change therefore shows only in the statistics of many protons. Relative to the additive result,

$$\frac{\Delta S}{S_{\rm add}}=\frac{\Delta L}{L_{\rm add}}=\frac{-0.1009}{5.1395}=-1.96\% .$$

A 10.6% increase of $I$ thus changes the stopping by only 2%, because the logarithm divides the effect by about 5. The film takes 0.08% of the proton's energy, so using one speed throughout is justified here.

## A slower proton

Consider one quarter of the previous $v^2$, roughly a 2.5 MeV proton. The shift $\Delta L$ is unchanged, but $L_{\rm add}$ falls by $\ln4=1.386$ to 3.753. The relative change becomes $-0.1009/3.753=-2.7\%$. The prefactor is four times larger, so the change over 1000 nm is about $4\times(-0.162)=-0.65$ keV.

The choice of $I$ therefore matters more at lower speed, but the formula is also less reliable there. It even predicts zero stopping at $2mv^2=I$, long after its assumption of a fast ion has failed. In the opposite direction, as long as the motion stays nonrelativistic, $L$ grows and the relative change slowly shrinks.

## What the discrepancy says about the compound

Suppose silicon keeps its 173 eV and oxygen alone is adjusted to reproduce 139 eV. Solving the additive rule for oxygen,

$$\ln I_{\rm O}=\frac{30\ln139-14\ln173}{16},\qquad I_{\rm O}=114.8\ \text{eV}.$$

This is 21% above 95 eV, although the compound value rises by only 10.6%. Oxygen supplies 16 of the 30 electrons, so its logarithm must move by $30/16$ times the compound's.

The 114.8 eV is a way of expressing the discrepancy, not a measured property of oxygen in the oxide. The elemental values refer to solid silicon and oxygen gas. Forming the oxide alters the outer electrons of both elements and also puts oxygen into a solid. The three given numbers cannot separate these effects. If all three are accurate, the definition of $I$ does imply that the oscillator strength in the oxide lies, on logarithmic average, at higher energies than in the separate elements.

## The model beside a real oxide

Protons of several MeV up to roughly 10 MeV are used to adjust carrier lifetimes in silicon power devices, so the example lies in a real regime. A 1000 nm oxide is a thick isolation or masking layer; gate oxides are far thinner, and their loss scales down with thickness. The loss also scales with density, so a film 1% less dense than assumed loses 1% less.

The largest of the corrections to the stopping formula estimated here comes from its assumption that the electrons are slow. Unrestricted Hartree-Fock calculations in the cc-pVDZ basis give kinetic energies of 288.85 hartree for a free silicon atom and 74.81 hartree for oxygen. Larger basis sets change each value by about 0.01 hartree, which does not matter here. The calculations omit correlation, relativity and bonding. The mean is $(288.85+2\times74.81)/30=14.62$ hartree per electron. The proton speed is 19.85 atomic units, and $\langle v_e^2\rangle$ is twice the mean kinetic energy in these units, so the estimated shell correction is

$$-\frac{2\times14.62}{(19.85)^2}=-0.074 .$$

This lowers the absolute stopping by about 1.5%, comparable with the effect of changing $I$. It is a leading-order estimate, and a weak one for the innermost silicon electrons: their hydrogen-like speed is about 14 atomic units, not far below the proton's. For the slower proton above, the same formula would give a correction four times larger, about 8% of $L_{\rm rec}$. That is an overestimate, because the proton is then slower than the innermost silicon electrons and the leading term fails for them.

Three other omitted terms are smaller at 10 MeV. The Bloch correction to the Born treatment of close collisions is $-0.003$ in $L$. The Barkas correction, which changes sign with the ion's charge, is of order $+0.016$ in a rough oscillator estimate quoted here for size alone. The relativistic addition $\ln\gamma^2-v^2/c^2$ is $0.0002$.

These terms affect the absolute loss more than the shift. The shell estimate depends on the electron speeds and not on $I$, so it cancels from $\Delta L$ when those speeds are held fixed. The Barkas estimate is proportional to $IL$, which rises by about 8% between the two choices, and so alters $\Delta L$ by only about 0.001. In absolute size, these neglected terms therefore change the shift of $-0.10$ much less than they change $L$ itself. The uncertainty of the given mean excitation energies remains, and it enters the shift directly.

## Values computed for the example and the checks

```
Input I of Si: 173 eV; of O: 95 eV
Recommended I of SiO2: 139 eV
Electrons from Si, O, total: 14, 16, 30
ln(I/eV) of Si: 5.1533; of O: 4.5539
Additive ln(I/eV): 4.8336
Additive I: 125.66 eV
Mistaken arithmetic average: 131.4 eV
I from Born sum of mixture: 125.71 eV
Ratio recommended/additive I: 1.1061
Shift of L per electron: -0.1009
Shift from Born sums: -0.1009
Shift if I is first rounded to 126 eV: -0.0982
Shift per formula unit: -3.03
Effective O value giving recommended I: 114.8 eV
Born test, B: 2000; B*(L - ln B): -3.006
Proton energy: 10 MeV
Oxide thickness: 1000 nm
Oxide density (rough): 2.2 g/cm3
Molar mass of SiO2: 60.08 g/mol
Electron density: 661.6 per nm3
beta squared: 0.02098
Ion speed: 19.85 atomic units
2 m v^2: 21441 eV
Stopping prefactor: 1.6079 eV/nm
L with additive I: 5.1395; with recommended I: 5.0386
S with additive I: 8.264 eV/nm
S with recommended I: 8.102 eV/nm
Relative change of S: -1.96 %
Film loss, additive I: 8.264 keV
Film loss, recommended I: 8.102 keV
Film loss difference: -162 eV
UHF kinetic energy, Si: 288.85 hartree; O: 74.81 hartree
Mean kinetic energy per electron: 14.62 hartree
Neglected shell correction to L: -0.0742
Neglected Bloch term in L: -0.0030
Neglected Barkas term in L (order only): 0.016
Neglected relativistic term in L: 0.00022
Fraction of energy lost in film: 0.00081
Change of L for 1 eV more in recommended I: -0.0072
```
